# Photons scattered before optical pumping leaves an atom dark: a numerical check

```python
# Result under test: on a closed J=1/2 -> J'=1/2 transition driven by sigma-plus
# light, an atom starting in m=-1/2 emits on average three spontaneous photons
# before it is left in the dark state m=+1/2.
# Symbols: G = total spontaneous decay rate, R = absorption (and stimulated
# emission) rate; a, e, b = populations of lower m=-1/2, upper m'=+1/2 and
# lower m=+1/2; s < f = the two decay rates of the solution.
# Rates are in 1/microsecond, times in microseconds.
import numpy as np
from scipy.linalg import expm
from scipy.optimize import brentq
from sympy import Rational
from sympy.physics.quantum.cg import CG

G, R = 30.0, 3.0

# ---- Dipole elements from an explicit s(1/2) - p(1/2) pair of levels ----
levi = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[i, j, k], levi[i, k, j] = 1.0, -1.0
orbital = [-1j * levi[k] for k in range(3)]      # basis p_x, p_y, p_z
spin = [np.array([[0, 1], [1, 0]], complex) / 2,
        np.array([[0, -1j], [1j, 0]], complex) / 2,
        np.array([[1, 0], [0, -1]], complex) / 2]  # basis up, down
spin_orbit = sum(np.kron(orbital[k], spin[k]) for k in range(3))
j_z = np.kron(orbital[2], np.eye(2)) + np.kron(np.eye(3), spin[2])
energy, vectors = np.linalg.eigh(spin_orbit + 1e-3 * j_z)
upper = [vectors[:, 1], vectors[:, 0]]           # m' = +1/2, then -1/2
for vector, m in zip(upper, (0.5, -0.5)):
    assert np.allclose(spin_orbit @ vector, -vector, atol=1e-10)
    assert np.allclose(j_z @ vector, m * vector, atol=1e-10)
# dipole[i, lower, upper]: Cartesian component i, in units of <s|x|p_x>,
# which is the radial integral divided by sqrt(3)
dipole = np.stack([v.reshape(3, 2) for v in upper], axis=2)

# Selection rule: sigma-plus absorption couples only m=-1/2 to m'=+1/2
absorb = dipole[0].conj().T + 1j * dipole[1].conj().T   # [upper, lower]
assert abs(absorb[0, 1]) > 0.1
assert max(abs(absorb[0, 0]), abs(absorb[1, 0]), abs(absorb[1, 1])) < 1e-10

# Commutator relation between the two decay amplitudes of m'=+1/2
d_minus = dipole[0] - 1j * dipole[1]
d_plus = dipole[0] + 1j * dipole[1]
assert abs(d_minus[1, 0] - 2 * dipole[2, 0, 0]) < 1e-10
assert abs(d_plus[1, 0]) < 1e-10

strength = np.sum(abs(dipole[:, :, 0]) ** 2, axis=0)
to_dark, to_bright = strength / strength.sum()
half = Rational(1, 2)
cg_dark = float(CG(half, half, 1, 0, half, half).doit() ** 2)
cg_bright = float(CG(half, -half, 1, 1, half, half).doit() ** 2)
assert abs(to_dark - 1 / 3) < 1e-10 and abs(to_bright - 2 / 3) < 1e-10
assert abs(cg_dark - 1 / 3) < 1e-12 and abs(cg_bright - 2 / 3) < 1e-12


# ---- Rate equations, with running counts of emissions and absorptions ----
def rate_matrix(pump):
    matrix = np.zeros((5, 5))                    # a, e, b, emitted, absorbed
    matrix[0, :2] = -pump, pump + to_bright * G
    matrix[1, :2] = pump, -(pump + G)
    matrix[2, 1] = to_dark * G
    matrix[3, 1] = G
    matrix[4, 0] = pump
    return matrix


def decay_rates(pump):
    total = 2 * pump + G
    root = np.sqrt(total ** 2 - 4 * pump * G / 3)
    fast = (total + root) / 2
    return pump * G / 3 / fast, fast


def populations(t, pump):
    s, f = decay_rates(pump)
    e = pump * (np.exp(-s * t) - np.exp(-f * t)) / (f - s)
    b = 1 - (f * np.exp(-s * t) - s * np.exp(-f * t)) / (f - s)
    return np.array([1 - e - b, e, b])


start = np.array([1.0, 0, 0, 0, 0])
table = []
for t in (0.05, 0.5, 1.0, 2.0, 4.0, 8.0):
    numeric = expm(rate_matrix(R) * t) @ start
    assert np.allclose(numeric[:3], populations(t, R), atol=1e-9)
    assert abs(numeric[3] - 3 * populations(t, R)[2]) < 1e-9
    table.append((t, *numeric[:4]))

# The final count is three for weak, moderate and strong light
final_counts = []
for pump in (0.03, R, 300.0):
    long_time = 40 * (3 / pump + 6 / G)
    final = expm(rate_matrix(pump) * long_time) @ start
    assert abs(final[2] - 1) < 1e-7 and abs(final[3] - 3) < 1e-7
    assert abs(final[4] - 3 * (1 + pump / G)) < 1e-6
    final_counts.append((pump, final[3], final[4]))
mixed = expm(rate_matrix(R) * 60) @ np.array([0.5, 0, 0.5, 0, 0])
assert abs(mixed[3] - 1.5) < 1e-7


def slow_numeric(pump):
    return min(-np.linalg.eigvals(rate_matrix(pump)[:2, :2]).real)


assert abs(slow_numeric(1e-3 * G) / (1e-3 * G / 3) - 1) < 5e-3
assert abs(slow_numeric(1e3 * G) / (G / 6) - 1) < 5e-3

# Mean time to darkness: time integral of the population that is not yet dark
time_integral = np.linalg.solve(-rate_matrix(R)[:2, :2], [1.0, 0.0])
mean_time = time_integral.sum()
assert abs(mean_time - (3 / R + 6 / G)) < 1e-10
time_99 = brentq(lambda t: populations(t, R)[2] - 0.99, 0.1, 50)

# ---- Random trajectories of single atoms ----
rng = np.random.default_rng(7)
atoms = 40000
photons = np.zeros(atoms, int)
dark_times = np.zeros(atoms)
for n in range(atoms):
    clock, count, dark = 0.0, 0, False
    while not dark:
        clock += rng.exponential(1 / R) + rng.exponential(1 / (R + G))
        if rng.random() < G / (R + G):           # spontaneous, not stimulated
            count += 1
            dark = rng.random() < to_dark
    photons[n], dark_times[n] = count, clock
mean_error = photons.std() / np.sqrt(atoms)
assert abs(photons.mean() - 3) < 5 * mean_error
assert abs(photons.var() - 6) < 0.5              # sampling error is near 0.09
assert abs(dark_times.mean() - mean_time) < 5 * dark_times.std() / atoms ** 0.5
distribution = []
for n in range(1, 7):
    law = (1 / 3) * (2 / 3) ** (n - 1)
    sampled = np.mean(photons == n)
    assert abs(sampled - law) < 5 * np.sqrt(law * (1 - law) / atoms)
    distribution.append((n, law, sampled))

# ---- Four-state master equation with coherent driving ----
rabi, detuning = 20.0, 15.0                      # angular frequencies
hamiltonian = np.zeros((4, 4), complex)          # lower +,-; upper +,-
hamiltonian[2:, :2] = rabi / 2 * absorb / abs(absorb[0, 1])
hamiltonian += hamiltonian.conj().T
hamiltonian[2, 2] = hamiltonian[3, 3] = -detuning
one = np.eye(4)
liouville = -1j * (np.kron(hamiltonian, one) - np.kron(one, hamiltonian.T))
for component in range(3):
    jump = np.zeros((4, 4), complex)
    jump[:2, 2:] = np.sqrt(G) * dipole[component]
    loss = jump.conj().T @ jump
    liouville += np.kron(jump, jump.conj())
    liouville -= (np.kron(loss, one) + np.kron(one, loss.T)) / 2
counted = np.zeros((17, 17), complex)
counted[:16, :16] = liouville
counted[16, 10] = counted[16, 15] = G            # emission from both upper states
density = np.zeros(17, complex)
density[5] = 1.0                                 # lower m = -1/2
coherent = expm(counted * 50.0) @ density
assert abs(coherent[0] - 1) < 1e-7
assert abs(coherent[16] - 3) < 1e-7

# ---- Output ----
slow, fast = decay_rates(R)
print(f"Spontaneous decay rate G = {G:.1f} per microsecond")
print(f"Pump rate R = {R:.1f} per microsecond")
print(f"Branching of m'=+1/2 to m=-1/2: {to_bright:.4f}")
print(f"Branching of m'=+1/2 to m=+1/2: {to_dark:.4f}")
print(f"Slow decay rate s = {slow:.4f} per microsecond")
print(f"Fast decay rate f = {fast:.4f} per microsecond")
print(f"Weak-light estimate R/3 = {R / 3:.4f} per microsecond")
print("Time (microseconds), populations a, e, b, photons emitted so far:")
for t, a, e, b, emitted in table:
    print(f"  t={t:.2f}  a={a:.4f}  e={e:.4f}  b={b:.4f}  n={emitted:.4f}")
print("Final mean counts for three pump rates (per microsecond):")
for pump, emitted, absorbed in final_counts:
    print(f"  R={pump:.2f}  emitted={emitted:.4f}  absorbed={absorbed:.4f}")
print(f"Mean photons from an unpolarized start: {mixed[3]:.4f}")
print(f"Mean time to darkness: {mean_time:.4f} microseconds")
print(f"Time to reach b = 0.99: {time_99:.3f} microseconds")
print(f"Simulated atoms: {atoms}")
print(f"Simulated mean photons: {photons.mean():.3f}")
print(f"Standard error of that mean: {mean_error:.3f}")
print(f"Simulated variance of photon number: {photons.var():.2f}")
print(f"Simulated mean time to darkness: {dark_times.mean():.3f} microseconds")
print("Probability of n photons, formula and simulation:")
for n, law, sampled in distribution:
    print(f"  n={n}  formula={law:.4f}  simulation={sampled:.4f}")
print(f"Coherent drive: Rabi frequency {rabi:.1f} rad per microsecond")
print(f"Coherent drive: detuning {detuning:.1f} rad per microsecond")
print(f"Coherent drive: mean photons {coherent[16].real:.4f}")
print("checks complete")
```

It prints:

```
Spontaneous decay rate G = 30.0 per microsecond
Pump rate R = 3.0 per microsecond
Branching of m'=+1/2 to m=-1/2: 0.6667
Branching of m'=+1/2 to m=+1/2: 0.3333
Slow decay rate s = 0.8536 per microsecond
Fast decay rate f = 35.1464 per microsecond
Weak-light estimate R/3 = 1.0000 per microsecond
Time (microseconds), populations a, e, b, photons emitted so far:
  t=0.05  a=0.9090  e=0.0687  b=0.0222  n=0.0667
  t=0.50  a=0.6118  e=0.0571  b=0.3312  n=0.9935
  t=1.00  a=0.3992  e=0.0373  b=0.5635  n=1.6905
  t=2.00  a=0.1700  e=0.0159  b=0.8141  n=2.4423
  t=4.00  a=0.0308  e=0.0029  b=0.9663  n=2.8988
  t=8.00  a=0.0010  e=0.0001  b=0.9989  n=2.9967
Final mean counts for three pump rates (per microsecond):
  R=0.03  emitted=3.0000  absorbed=3.0030
  R=3.00  emitted=3.0000  absorbed=3.3000
  R=300.00  emitted=3.0000  absorbed=33.0000
Mean photons from an unpolarized start: 1.5000
Mean time to darkness: 1.2000 microseconds
Time to reach b = 0.99: 5.424 microseconds
Simulated atoms: 40000
Simulated mean photons: 2.996
Standard error of that mean: 0.012
Simulated variance of photon number: 5.98
Simulated mean time to darkness: 1.197 microseconds
Probability of n photons, formula and simulation:
  n=1  formula=0.3333  simulation=0.3330
  n=2  formula=0.2222  simulation=0.2226
  n=3  formula=0.1481  simulation=0.1479
  n=4  formula=0.0988  simulation=0.1006
  n=5  formula=0.0658  simulation=0.0660
  n=6  formula=0.0439  simulation=0.0434
Coherent drive: Rabi frequency 20.0 rad per microsecond
Coherent drive: detuning 15.0 rad per microsecond
Coherent drive: mean photons 3.0000
checks complete
```
